# Vacuum pressure limit for active oxidation of silicon

An O₂ flux on hot silicon can leave the surface as SiO or build up SiO₂. I derive the O₂ flux at which the second outcome becomes possible, convert it to a pressure, and evaluate it for an O₂ beam on Si(100).

## Premises and conventions

I write $T_s$ for the surface temperature, $k$ for the Boltzmann constant and $R$ for the gas constant. Fluxes count molecules per unit surface area and time. Masses $m$ are per molecule, so that $m_{\mathrm{O_2}}/m_{\mathrm{SiO}}=M_{\mathrm{O_2}}/M_{\mathrm{SiO}}$ for the molar masses. I use these premises:

1. A fraction $S$ of the incident O₂ molecules reacts with both atoms, and the rest leaves as O₂. I call $S$ the reactive sticking probability. It refers to the actual angles and energies of the incident molecules.
2. On the oxide-free surface all reacted oxygen leaves as SiO, by the net reaction $2\,\mathrm{Si}+\mathrm{O_2}\rightarrow 2\,\mathrm{SiO}$.
3. Emitted SiO does not return to the surface.
4. SiO gas is ideal. Solid Si and solid SiO₂ are pure phases whose chemical potentials do not depend on pressure.
5. The SiO on the surface has a well-defined chemical potential at $T_s$, and the SiO evaporation coefficient $\beta$ does not depend on that potential.
6. Oxide appears as soon as its formation from surface SiO lowers the Gibbs energy. Nucleation barriers and interface energies are left out of the model.

The plan is to find how much SiO the surface must emit, then how much it can emit before oxide becomes stable, and to equate the two.

## Step 1: the flux from a gas at known pressure

I need the rate at which molecules of an ideal gas strike a surface. For number density $n$ and temperature $T$, the velocity component $v$ towards the surface has the Maxwell distribution

$$
g(v)=\sqrt{\frac{m}{2\pi kT}}\;e^{-mv^2/(2kT)} .
$$

In a time $dt$, molecules with component $v>0$ reach an area $A$ from a volume $A\,v\,dt$. The flux is therefore

$$
Z=n\int_0^\infty v\,g(v)\,dv
=n\sqrt{\frac{m}{2\pi kT}}\;\frac{kT}{m}
=n\sqrt{\frac{kT}{2\pi m}} .
$$

With $n=p/(kT)$ this becomes

$$
Z(p,m,T)=\frac{p}{\sqrt{2\pi mkT}} .
$$

## Step 2: emission of SiO into vacuum

I describe the state of the surface SiO by a virtual pressure $p_v$. This is the pressure of SiO gas at $T_s$ that would be in equilibrium with the surface SiO. It is a measure of chemical potential, and no such gas has to be present:

$$
\mu_{\mathrm{SiO}}=\mu^\circ_{\mathrm{SiO}}(T_s)+RT_s\ln\frac{p_v}{p^\circ},
$$

where $p^\circ$ is the standard pressure.

Suppose first that this gas is present. SiO molecules arrive at the rate $Z(p_v,m_{\mathrm{SiO}},T_s)$, and a fraction $\beta$ of them is accommodated. At equilibrium the surface emits as many molecules as it accommodates. Molecules that are reflected cancel from this balance.

Now I remove the gas and keep the surface in the same state. Emission is a property of that state, so its rate is unchanged:

$$
J(p_v)=\frac{\beta\,p_v}{\sqrt{2\pi m_{\mathrm{SiO}}kT_s}} .
$$

This defines the evaporation coefficient used here. Since $\beta$ is constant by premise 5, $J$ is proportional to $p_v$.

## Step 3: the Si/SiO₂ equilibrium pressure

The two solids exchange SiO with the gas through

$$
\mathrm{Si(s)}+\mathrm{SiO_2(s)}\rightleftharpoons 2\,\mathrm{SiO(g)} .
$$

At equilibrium $2\mu_{\mathrm{SiO}}=\mu_{\mathrm{Si}}+\mu_{\mathrm{SiO_2}}$. I define the standard reaction Gibbs energy for the reaction as written,

$$
\Delta G^\circ=2\mu^\circ_{\mathrm{SiO}}-\mu_{\mathrm{Si}}-\mu_{\mathrm{SiO_2}} .
$$

Inserting the ideal-gas chemical potential gives

$$
\Delta G^\circ+2RT_s\ln\frac{p_{\mathrm{eq}}}{p^\circ}=0,
\qquad
p_{\mathrm{eq}}=p^\circ\exp\!\left(-\frac{\Delta G^\circ}{2RT_s}\right).
$$

Here $p_{\mathrm{eq}}$ stands for $p_{\mathrm{SiO,eq}}$. The 2 in the exponent comes from the two SiO molecules formed per reaction.

I can check that factor by minimising a free energy. Let $N$ moles of SiO occupy a fixed gas volume $V$ at $T_s$. Each mole of SiO uses half a mole of Si and half a mole of SiO₂. Up to a constant, the Helmholtz energy is

$$
A(N)=N\left[\frac{\Delta G^\circ}{2}+RT_s\ln\frac{NRT_s}{Vp^\circ}-RT_s\right].
$$

Its derivative is

$$
\frac{dA}{dN}=\frac{\Delta G^\circ}{2}+RT_s\ln\frac{NRT_s}{Vp^\circ},
$$

and its second derivative, $RT_s/N$, is positive. The zero of the first derivative is thus a minimum. With $p=NRT_s/V$ it reproduces $p_{\mathrm{eq}}$.

## Step 4: when oxide becomes stable

Surface SiO can form oxide by disproportionation, $2\,\mathrm{SiO}\rightarrow\mathrm{Si}+\mathrm{SiO_2}$. The Gibbs energy change per mole of this reaction is

$$
\Delta G_{\mathrm{ox}}
=\mu_{\mathrm{Si}}+\mu_{\mathrm{SiO_2}}-2\mu_{\mathrm{SiO}}
=-\Delta G^\circ-2RT_s\ln\frac{p_v}{p^\circ}.
$$

From step 3, $\Delta G^\circ=-2RT_s\ln(p_{\mathrm{eq}}/p^\circ)$. Substitution yields

$$
\Delta G_{\mathrm{ox}}=-2RT_s\ln\frac{p_v}{p_{\mathrm{eq}}} .
$$

For $p_v<p_{\mathrm{eq}}$ this is positive, and oxide does not form. For $p_v>p_{\mathrm{eq}}$ it is negative, and by premise 6 oxide appears. The largest SiO flux that an oxide-free surface can sustain in this model is therefore

$$
J_{\max}=J(p_{\mathrm{eq}})=\frac{\beta\,p_{\mathrm{eq}}}{\sqrt{2\pi m_{\mathrm{SiO}}kT_s}} .
$$

## Step 5: the oxygen balance and the threshold flux

Let $\Phi$ be the incident O₂ flux. The reacted flux is $S\Phi$, and each reacted molecule supplies two oxygen atoms. Each SiO molecule carries one of them away. In the steady active regime

$$
2S\Phi=J(p_v).
$$

A larger O₂ flux thus requires a larger virtual pressure. At the threshold $p_v$ has risen to $p_{\mathrm{eq}}$, so

$$
\boxed{\;\Phi_{\mathrm{th}}=\frac{J_{\max}}{2S}
=\frac{\beta\,p_{\mathrm{eq}}}{2S\sqrt{2\pi m_{\mathrm{SiO}}kT_s}}\;}
$$

Dividing the balance at $\Phi$ by the balance at $\Phi_{\mathrm{th}}$, with the same $S$, gives a direct reading of the surface state:

$$
\frac{p_v}{p_{\mathrm{eq}}}=\frac{\Phi}{\Phi_{\mathrm{th}}},
\qquad
\Delta G_{\mathrm{ox}}=-2RT_s\ln\frac{\Phi}{\Phi_{\mathrm{th}}} .
$$

The first relation applies in the active regime up to the threshold.

## Step 6: from flux to pressure

For O₂ gas at pressure $p_{\mathrm{O_2}}$ and temperature $T_g$, step 1 gives $\Phi=p_{\mathrm{O_2}}/\sqrt{2\pi m_{\mathrm{O_2}}kT_g}$. I set this equal to $\Phi_{\mathrm{th}}$ and solve for the pressure:

$$
\boxed{\;p_{\mathrm{O_2,th}}
=\frac{\beta\,p_{\mathrm{eq}}(T_s)}{2S}
\sqrt{\frac{M_{\mathrm{O_2}}\,T_g}{M_{\mathrm{SiO}}\,T_s}}\;}
$$

The two temperatures have different origins. $T_g$ fixes how many O₂ molecules strike the surface at a given pressure, while $T_s$ enters through $J_{\max}$, the largest SiO flux that can leave it without oxide. If gas and surface have the same temperature, the ratio $T_g/T_s$ is 1 and

$$
p_{\mathrm{O_2,th}}
=\frac{\beta\,p_{\mathrm{eq}}}{2S}
\sqrt{\frac{M_{\mathrm{O_2}}}{M_{\mathrm{SiO}}}}
\qquad(T_g=T_s).
$$

A collimated beam needs one more convention. If its number density is $n_b$, its speed is $v_b$ and its angle from the surface normal is $\theta$, the flux on the surface is $\Phi=n_bv_b\cos\theta$. This flux enters $\Phi=\Phi_{\mathrm{th}}$ directly. I define the equivalent pressure of the beam as

$$
p_{\mathrm{equiv}}=\Phi\sqrt{2\pi m_{\mathrm{O_2}}kT_g},
$$

where $T_g$ is now a stated reference temperature. It is the pressure of an O₂ gas at $T_g$ that delivers the same flux. Such a gas has the same oxidation threshold if its flux-averaged $S$ equals that of the beam.

## Step 7: oxygen balance with oxide present

I now approach the threshold from the other side and let Si and SiO₂ coexist on the surface. I assume that both phases stay accessible and in local equilibrium with surface SiO, so that the emission is held at $J_{\max}$. I keep $S$ at its value for the oxide-free surface.

Let $r_1$ be the rate per area of $2\,\mathrm{Si}+\mathrm{O_2}\rightarrow2\,\mathrm{SiO}$ and $r_2$ the net rate of $\mathrm{Si}+\mathrm{O_2}\rightarrow\mathrm{SiO_2}$. Counting reacted O₂ and emitted SiO gives

$$
r_1+r_2=S\Phi,\qquad 2r_1=J_{\max}.
$$

With $x=\Phi/\Phi_{\mathrm{th}}$ I have $S\Phi=xJ_{\max}/2$, and the solution is

$$
r_1=\frac{J_{\max}}{2},\qquad
r_2=\frac{(x-1)J_{\max}}{2}.
$$

For $x>1$ the amount of oxide grows. For $x<1$ the rate $r_2$ is negative, and existing oxide is consumed. Subtracting the second reaction from the first shows the process that consumes it: $\mathrm{Si}+\mathrm{SiO_2}\rightarrow2\,\mathrm{SiO}$. The growth rate changes sign at the flux found in step 5, so both approaches give the same threshold.

The fraction of reacted oxygen retained in oxide for $x>1$ is

$$
\frac{2r_2}{2S\Phi}=1-\frac{1}{x}.
$$

It starts from zero at the threshold.

The silicon balance changes slope there. Below the threshold, silicon is consumed at the rate $2S\Phi=xJ_{\max}$. Under the coexistence assumption above it, the rate is

$$
2r_1+r_2=\frac{(x+1)J_{\max}}{2}.
$$

The two expressions agree at $x=1$, but the slope with respect to $x$ falls from $J_{\max}$ to $J_{\max}/2$. An additional reacted O₂ molecule takes two Si atoms in the active regime and one when it forms oxide.

## Step 8: temperature dependence

I write $\Delta G^\circ=\Delta H^\circ-T_s\Delta S^\circ$ and take $\Delta H^\circ$ and $\Delta S^\circ$ as constant over the temperature interval considered. At fixed $T_g$ the threshold pressure is proportional to

$$
\frac{\beta}{S}\,T_s^{-1/2}
\exp\!\left(-\frac{\Delta H^\circ}{2RT_s}+\frac{\Delta S^\circ}{2R}\right).
$$

For any positive quantity $y$ I define the apparent energy $E_y=-R\,d\ln y/d(1/T_s)$. The factor $T_s^{-1/2}$ equals $(1/T_s)^{1/2}$ and contributes $-RT_s/2$. Hence

$$
E_{p_{\mathrm{th}}}
=\frac{\Delta H^\circ}{2}-\frac{RT_s}{2}+E_\beta-E_S .
$$

$E_S$ enters with a minus sign because a larger reactive sticking probability lowers the threshold. If instead $T_g=T_s$ is varied with the surface temperature, the factor $T_s^{-1/2}$ cancels and the term $-RT_s/2$ disappears.

## Numerical illustration: O₂ beam on Si(100)

The surface is at 1050 K, and the reactive sticking probability is 0.02. I take an assumed evaporation coefficient $\beta=$ 0.1. For the Si/SiO₂ equilibrium I use the assumed parameters $\Delta H^\circ=$ 680 kJ/mol and $\Delta S^\circ=$ 330 J/(mol K), both for the formation of two moles of SiO. The standard pressure is 10⁵ Pa. The molecular masses are 31.998 amu for O₂ and 44.084 amu for SiO. The reference temperature for the equivalent pressure is 300 K.

First, the equilibrium:

$$
\Delta G^\circ=\Delta H^\circ-T_s\Delta S^\circ,
\qquad
p_{\mathrm{eq}}=p^\circ e^{-\Delta G^\circ/(2RT_s)} .
$$

These give $\Delta G^\circ=$ 333.5 kJ/mol and $p_{\mathrm{eq}}=$ 5.07 × 10⁻⁴ Pa. The emission limit and the threshold then follow from steps 4 to 6:

| Quantity | Value |
|---|---|
| Largest SiO flux without oxide, $J_{\max}$ | 6.21 × 10¹³ cm⁻² s⁻¹ |
| Threshold O₂ flux, $\Phi_{\mathrm{th}}$ | 1.55 × 10¹⁵ cm⁻² s⁻¹ |
| Equivalent O₂ pressure at the reference temperature | 5.77 × 10⁻⁴ Pa |
| Equivalent O₂ pressure for $T_g=T_s$ | 0.00108 Pa |

The last two rows describe the same threshold flux. They differ by the factor $\sqrt{T_g/T_s}=$ 0.535.

I now set the beam flux on the surface to 5 × 10¹⁴ cm⁻² s⁻¹. Its ratio to the threshold is $\Phi/\Phi_{\mathrm{th}}=$ 0.322, and the virtual SiO pressure is 1.63 × 10⁻⁴ Pa. Step 5 gives $\Delta G_{\mathrm{ox}}=$ 19.8 kJ/mol. This is positive, so the model surface stays free of oxide and the reacted oxygen leaves as SiO at 2.00 × 10¹³ cm⁻² s⁻¹.

With the assumed $\beta$, $\Delta H^\circ$ and $\Delta S^\circ$, the model's limit for active oxidation is an O₂ flux of 1.55 × 10¹⁵ cm⁻² s⁻¹, equivalent to 5.77 × 10⁻⁴ Pa of O₂ at 300 K.